# Why a Lossy Sphere Spinning in Cold Vacuum Radiates and Slows: test program

```python
"""
Result under test: a lossy sphere (radius a, spin Omega) in vacuum at T = 0 emits
co-rotating dipole photons (m = +1) at 0 < w < Omega, with total rate
    Gamma = integral_0^Omega dw/(2 pi) (|S|^2 - 1),
    |S|^2 - 1 = (8/3) (w a/c)^3 |Im alpha(w - Omega)|,
and feels the torque -hbar Gamma.  alpha = (eps-1)/(eps+2) is the polarizability
divided by 4 pi eps0 a^3; eps(nu) = eps_b + i sigma/(eps0 nu); time factor exp(-i w t).
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.linalg import expm
from scipy.optimize import brentq

hbar, c, eps0, kB, e = sc.hbar, sc.c, sc.epsilon_0, sc.k, sc.e
x_gl, w_gl = np.polynomial.legendre.leggauss(400)
nodes, weights = (x_gl + 1) / 2, w_gl / 2          # quadrature on (0, 1)

# Example parameters (round model values)
a, spin_hz, sigma, eps_b, density = 50e-9, 1e9, 10.0, 4.0, 2000.0
Omega = 2 * np.pi * spin_hz
inertia = 0.4 * density * 4 * np.pi * a**3 / 3 * a**2


def permittivity(nu):
    return eps_b + 1j * sigma / (eps0 * nu)


def alpha(nu):
    eps = permittivity(nu)
    return (eps - 1) / (eps + 2)


def excess_gain(w, spin, m=1):
    """|S|^2 - 1 for an electric dipole wave."""
    return -(8 / 3) * (w * a / c)**3 * np.imag(alpha(w - m * spin))


def emission(spin):
    """Photon rate and radiated power at zero temperature."""
    w = spin * nodes
    spectrum = excess_gain(w, spin) / (2 * np.pi)
    return (spin * np.sum(weights * spectrum),
            spin * np.sum(weights * spectrum * hbar * w))


# --- Test: lab-frame motion of convected surface charge in a rotating field ---
# Units eps0 = 1, field amplitude 1; x and y components form one complex number.
def charge_dynamics(w, helicity, spin=1.0, cond=6.0, eb=4.0):
    field = lambda t: np.exp(1j * helicity * w * t)
    inside = lambda t, s: (3 * field(t) - s) / (eb + 2)
    rhs = lambda t, s: 1j * spin * s + cond * inside(t, s)
    end = 40.0
    s = solve_ivp(rhs, (0, end), [0j], method="DOP853",
                  rtol=1e-10, atol=1e-12).y[0, -1]
    background = (eb - 1) / (eb + 2)
    dipole = background * field(end) + s / (eb + 2)
    velocity = background * 1j * helicity * w * field(end) + rhs(end, s) / (eb + 2)
    power = np.real(np.conj(field(end)) * velocity)
    torque = np.imag(np.conj(dipole) * field(end))
    heat = cond * abs(inside(end, s))**2 / 3
    nu = w - helicity * spin
    eps = eb + 1j * cond / nu
    loss = np.imag((eps - 1) / (eps + 2))
    assert abs(power - w * loss) < 1e-6
    assert abs(torque - helicity * loss) < 1e-6
    assert abs(heat - nu * loss) < 1e-6 and heat > 0
    return power, torque, heat


print("Convected-charge test, spin = 1, relaxation rate = 1 (dimensionless)")
for w, hel in ((0.5, 1), (1.5, 1), (0.5, -1)):
    p, tq, q = charge_dynamics(w, hel)
    print(f"  w={w:.1f} m={hel:+d}: absorbed power {p:+.4f}, torque {tq:+.4f}, heat {q:.4f}")
    assert (p < 0) == (hel == 1 and w < 1)

# --- Test: small-sphere scattering against full Mie coefficients ---
mp.mp.dps = 60


def mie(order, size, eps):
    """Electric and magnetic Mie coefficients of a sphere of permittivity eps."""
    size = mp.mpf(float(size))
    index = mp.sqrt(mp.mpc(complex(eps)))
    psi = lambda n, z: mp.sqrt(mp.pi * z / 2) * mp.besselj(n + mp.mpf(1) / 2, z)
    xi = lambda n, z: psi(n, z) + 1j * mp.sqrt(mp.pi * z / 2) * mp.bessely(n + mp.mpf(1) / 2, z)
    slope = lambda fun, z: fun(order - 1, z) - order * fun(order, z) / z
    z = index * size
    pi_, dpi = psi(order, z), slope(psi, z)
    po, dpo = psi(order, size), slope(psi, size)
    xo, dxo = xi(order, size), slope(xi, size)
    return ((index * pi_ * dpo - po * dpi) / (index * pi_ * dxo - xo * dpi),
            (pi_ * dpo - index * po * dpi) / (pi_ * dxo - index * xo * dpi))


def mie_gain(coefficient):
    return float(abs(1 - 2 * coefficient)**2 - 1)


def quadrupole_gain(w, m):
    eps = permittivity(w - m * Omega)
    return -(4 / 15) * (w * a / c)**5 * np.imag((eps - 1) / (2 * eps + 3))


def magnetic_loss(nu):
    """Imaginary magnetic polarizability from eddy currents, same scaling as alpha."""
    return sc.mu_0 * sigma * nu * a**2 / 30


for ratio in (0.25, 0.75, 1.25):
    w = ratio * Omega
    full = mie_gain(mie(1, w * a / c, permittivity(w - Omega))[0])
    assert abs(full / excess_gain(w, Omega) - 1) < 1e-6
    assert (full > 0) == (ratio < 1)
    full2 = mie_gain(mie(2, w * a / c, permittivity(w - 2 * Omega))[0])
    assert abs(full2 / quadrupole_gain(w, 2) - 1) < 1e-6
nu_test = 0.5 * Omega
full_mag = -mie_gain(mie(1, nu_test * a / c, permittivity(nu_test))[1])
assert abs(full_mag / ((8 / 3) * (nu_test * a / c)**3 * magnetic_loss(nu_test)) - 1) < 1e-6


# --- Test: Heisenberg evolution of many field modes and material oscillators ---
# hbar = 1.  Operator order: a_plus, a_minus^dagger, c_plus, c_minus^dagger.
# Material operators carry the phase that makes the lab-frame equations static.
step, kappa, duration = 0.02, 1e-4, 80.0
w_mode = (np.arange(75) + 0.5) * step
nu_mode = (np.arange(150) + 0.5) * step
nw, nn = len(w_mode), len(nu_mode)


def evolve(spin):
    f = np.sqrt(2 * kappa * w_mode**3 / (3 * np.pi) * step)   # vacuum field spectrum
    g = np.sqrt(nu_mode / np.pi * step)                       # ohmic dipole spectrum
    fg = np.outer(f, g)
    zw, zn = np.zeros((nw, nw)), np.zeros((nn, nn))
    matrix = np.block([[np.diag(w_mode), zw, -fg, -fg],
                       [zw, -np.diag(w_mode), fg, fg],
                       [-fg.T, -fg.T, np.diag(nu_mode + spin), zn],
                       [fg.T, fg.T, zn, np.diag(spin - nu_mode)]])
    u1 = expm(-1j * matrix * duration)
    return u1, u1 @ u1


def growth(evolution, temperature):
    """Growth rates of a_plus, a_minus and c_minus quanta between two late times."""
    if temperature == 0:
        nf, nb = np.zeros(nw), np.zeros(nn)
    else:
        nf, nb = 1 / np.expm1(w_mode / temperature), 1 / np.expm1(nu_mode / temperature)
    normal = np.concatenate([nf, nf + 1, nb, nb + 1])
    reverse = np.concatenate([nf + 1, nf, nb + 1, nb])
    counts = []
    for u in evolution:
        prob = np.abs(u)**2
        counts.append((prob[:nw] @ normal, prob[nw:2 * nw] @ reverse,
                       prob[2 * nw + nn:] @ reverse))
    return [(late - early) / duration for early, late in zip(*counts)]


rotating, still = evolve(1.0), evolve(0.0)
plus, minus, material = growth(rotating, 0)
model_rate = kappa / (15 * np.pi)
assert abs(plus.sum() / model_rate - 1) < 0.01
assert abs(minus.sum()) < 0.01 * model_rate
assert abs(material.sum() / plus.sum() - 1) < 0.01
photon_share = (plus @ w_mode) / model_rate
heat_share = (material @ nu_mode) / model_rate
assert abs(photon_share - 2 / 3) < 0.02 and abs(heat_share - 1 / 3) < 0.02
still_rate = growth(still, 0)[0].sum()
assert abs(still_rate) < 0.01 * model_rate
hot_temp = 0.5
hot = growth(rotating, hot_temp)
hot_dynamic = hot[0].sum() - hot[1].sum()
fine = (np.arange(15000) + 0.5) * 1e-4
hot_formula = sum(m * np.sum((8 / 3) * kappa * fine**3 * (fine - m)
                  * (1 / np.expm1((fine - m) / hot_temp) - 1 / np.expm1(fine / hot_temp)))
                  * 1e-4 / (2 * np.pi) for m in (1, -1))
assert abs(hot_dynamic / hot_formula - 1) < 0.02
print("Many-mode quantum evolution, spin = 1, hbar = 1 (dimensionless)")
print(f"  m=+1 photon rate: evolution {plus.sum():.4e}, formula {model_rate:.4e}")
print(f"  m=-1 photon rate / formula rate: {minus.sum()/model_rate:.1e}")
print(f"  m=+1 photon rate without spin / formula rate: {still_rate/model_rate:.1e}")
print(f"  share of lost energy: photons {photon_share:.4f}, heat {heat_share:.4f}")
print(f"  torque/hbar at kT=0.5 from the included field modes only: evolution {hot_dynamic:.4e}, formula {hot_formula:.4e}")

# --- Worked example at zero temperature ---
rate, power = emission(Omega)
relaxation = sigma / (eps0 * (eps_b + 2))
size = Omega * a / c
ohmic_rate = size**3 * (3 * eps0 * Omega / sigma) * Omega / (15 * np.pi)
assert abs(rate / ohmic_rate - 1) < 1e-3
assert abs(power / (rate * hbar * Omega) - 2 / 3) < 1e-3
heating = hbar * Omega * rate - power
tau = inertia * Omega / (hbar * rate)
spins = Omega * (0.5 + 0.5 * nodes)
half_time = 0.5 * Omega * np.sum(weights * np.array(
    [inertia / (hbar * emission(s)[0]) for s in spins]))
assert abs(half_time / (15 * tau / 4) - 1) < 1e-3

print("Example sphere")
print(f"  radius {a*1e9:.0f} nm, spin {spin_hz/1e9:.1f} GHz, Omega {Omega:.4e} rad/s")
print(f"  conductivity {sigma:.0f} S/m, eps_b {eps_b:.0f}, density {density:.0f} kg/m^3")
print(f"  Omega a/c {size:.4e}, charge relaxation rate {relaxation:.4e} 1/s")
print(f"  hbar Omega {hbar*Omega/e*1e6:.4f} ueV, hbar Omega/kB {hbar*Omega/kB*1e3:.2f} mK")
for ratio in (0.25, 0.50, 0.75, 1.25):
    w = ratio * Omega
    print(f"  f={ratio:.2f} GHz: body f {ratio-1:+.2f} GHz, Im alpha "
          f"{alpha(w-Omega).imag:+.3e}, |S|^2-1 {excess_gain(w, Omega):+.3e}")
print(f"  photon rate {rate:.4e} 1/s; ohmic formula {ohmic_rate:.4e} 1/s")
print(f"  mean time between photons {1/rate/sc.year:.3e} years")
print(f"  radiated power {power:.3e} W, heating {heating:.3e} W")
print(f"  braking torque {hbar*rate:.3e} N m, moment of inertia {inertia:.3e} kg m^2")
print(f"  spin angular momentum {inertia*Omega/hbar:.3e} hbar")
print(f"  tau {tau:.3e} s, time to half spin {half_time:.3e} s = {half_time/sc.year:.3e} years")

# --- Size of neglected effects; torques are given in hbar per second ---
quad_rate = sum(m * Omega * np.sum(weights * quadrupole_gain(m * Omega * nodes, m))
                / (2 * np.pi) for m in (1, 2))
w = Omega * nodes
mag_rate = Omega * np.sum(weights * (8 / 3) * (w * a / c)**3
                          * magnetic_loss(Omega - w)) / (2 * np.pi)


def thermal_torque(temperature):
    """Braking torque / hbar, sphere and field at the same temperature."""
    t = kB * temperature / (hbar * Omega)
    occupation = lambda u: 1 / np.expm1(np.clip(u / t, -700, 700))
    total = 0.0
    for low, high in ((0.0, 1.0), (1.0, 1.0 + 60 * t)):
        u = low + (high - low) * nodes
        for m in (1, -1):
            absorbed = -excess_gain(u * Omega, Omega, m)
            total += m * (high - low) * Omega / (2 * np.pi) * np.sum(
                weights * absorbed * (occupation(u - m) - occupation(u)))
    return total


spin_temp = hbar * Omega / kB
assert abs(thermal_torque(1e-3 * spin_temp) / rate - 1) < 1e-3
double_temp = brentq(lambda T: thermal_torque(T) / rate - 2,
                     0.01 * spin_temp, 10 * spin_temp)
room = 300.0
room_torque = thermal_torque(room)

pressure, molecule = 1e-6 * sc.torr, 28 * sc.atomic_mass
speed = np.sqrt(kB * room / molecule)
one_way = quad(lambda v: v * np.exp(-v * v / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
flux = pressure / (kB * room) * speed * one_way
surface = quad(lambda th: 2 * np.pi * np.sin(th)**3, 0, np.pi)[0]
gas_torque = flux * molecule * Omega * a**4 * surface
gas_closed = (2 * np.pi / 3) * pressure * np.sqrt(8 * molecule / (np.pi * kB * room)) * a**4 * Omega
assert abs(gas_torque / gas_closed - 1) < 1e-7

fixed_dipole = e * 1e-9
phi = 2 * np.pi * np.arange(32) / 32
cos_th = x_gl[:, None]
pattern = 1 - (1 - cos_th**2) * np.cos(phi)**2
angular = np.sum(w_gl[:, None] * pattern) * 2 * np.pi / 32
dipole_power = fixed_dipole**2 * Omega**4 * angular / (16 * np.pi**2 * eps0 * c**3)
assert abs(dipole_power / (fixed_dipole**2 * Omega**4 / (6 * np.pi * eps0 * c**3)) - 1) < 1e-9

mobility = 1e-4
carrier_density = sigma / (e * mobility)
carriers = carrier_density * 4 * np.pi * a**3 / 3
screening = np.sqrt(eps_b * eps0 * kB * room / (e**2 * carrier_density))

print("Neglected effects (torques in hbar/s)")
print(f"  quadrupole / dipole photon rate {quad_rate/rate:.2e}")
print(f"  magnetic / electric dipole photon rate {mag_rate/rate:.2e}")
print(f"  thermal torque at {room:.0f} K {room_torque:.3e}; over T=0 torque {room_torque/rate:.2e}")
print(f"  total torque is twice the T=0 value at {double_temp*1e3:.2f} mK")
print(f"  gas torque at {pressure/sc.torr:.0e} Torr, {room:.0f} K, 28 u: {gas_torque/hbar:.3e}")
print(f"  spin decay time in this gas {inertia*Omega/gas_torque:.3e} s")
print(f"  torque from fixed dipole 1 e nm: {dipole_power/(hbar*Omega):.3e}; "
      f"over T=0 torque {dipole_power/(hbar*Omega)/rate:.2e}")
print(f"  centrifugal stress scale {density*(Omega*a)**2/1e6:.0f} MPa")
print(f"  at mobility {mobility*1e4:.0f} cm2/Vs: {carriers:.0f} carriers, "
      f"screening length {screening*1e9:.2f} nm at {room:.0f} K")
assert quad_rate < 1e-6 * rate and mag_rate < 1e-6 * rate
print("OK")
```

It prints:

```
Convected-charge test, spin = 1, relaxation rate = 1 (dimensionless)
  w=0.5 m=+1: absorbed power -0.1000, torque -0.2000, heat 0.1000
  w=1.5 m=+1: absorbed power +0.3000, torque +0.2000, heat 0.1000
  w=0.5 m=-1: absorbed power +0.1154, torque -0.2308, heat 0.3462
Many-mode quantum evolution, spin = 1, hbar = 1 (dimensionless)
  m=+1 photon rate: evolution 2.1234e-06, formula 2.1221e-06
  m=-1 photon rate / formula rate: -2.6e-06
  m=+1 photon rate without spin / formula rate: -1.3e-06
  share of lost energy: photons 0.6672, heat 0.3335
  torque/hbar at kT=0.5 from the included field modes only: evolution 3.4323e-05, formula 3.4326e-05
Example sphere
  radius 50 nm, spin 1.0 GHz, Omega 6.2832e+09 rad/s
  conductivity 10 S/m, eps_b 4, density 2000 kg/m^3
  Omega a/c 1.0479e-06, charge relaxation rate 1.8823e+11 1/s
  hbar Omega 4.1357 ueV, hbar Omega/kB 47.99 mK
  f=0.25 GHz: body f -0.75 GHz, Im alpha -1.251e-02, |S|^2-1 +5.998e-22
  f=0.50 GHz: body f -0.50 GHz, Im alpha -8.343e-03, |S|^2-1 +3.200e-21
  f=0.75 GHz: body f -0.25 GHz, Im alpha -4.172e-03, |S|^2-1 +5.401e-21
  f=1.25 GHz: body f +0.25 GHz, Im alpha +4.172e-03, |S|^2-1 -2.501e-20
  photon rate 2.5604e-12 1/s; ohmic formula 2.5608e-12 1/s
  mean time between photons 1.238e+04 years
  radiated power 1.131e-36 W, heating 5.655e-37 W
  braking torque 2.700e-46 N m, moment of inertia 1.047e-33 kg m^2
  spin angular momentum 6.239e+10 hbar
  tau 2.437e+22 s, time to half spin 9.137e+22 s = 2.897e+15 years
Neglected effects (torques in hbar/s)
  quadrupole / dipole photon rate 2.81e-12
  magnetic / electric dipole photon rate 3.94e-10
  thermal torque at 300 K 1.179e+01; over T=0 torque 4.61e+12
  total torque is twice the T=0 value at 5.40 mK
  gas torque at 1e-06 Torr, 300 K, 28 u: 5.559e+08
  spin decay time in this gas 1.122e+02 s
  torque from fixed dipole 1 e nm: 1.343e-08; over T=0 torque 5.24e+03
  centrifugal stress scale 197 MPa
  at mobility 1 cm2/Vs: 327 carriers, screening length 3.03 nm at 300 K
OK
```
